# Why lowering its peak makes a crested tunnel barrier respond steeply: a program that tests the result

```python
"""
Result under test: in a uniform field, at equal peak height and equal tunnelling
exponent at the write voltage, a central triangular crest that rises from the
emitter Fermi level loses more current than a uniform barrier when the bias is
halved, because bias lowers its peak while the uniform top stays put.
For a triangular barrier with apex at fraction a of its thickness d,
    S = (4/3) k0 d sqrt(1 - a v) / (1 + (1 - a) v),   v = e V / U0,
S: WKB exponent at the emitter Fermi level (energy zero), U0: zero-bias peak,
k0 = sqrt(2 m U0)/hbar, V: bias. a = 1/2 is the crest, a = 0 a pinned apex.
Lengths are in nm, energies in eV, unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

U0, mass_ratio, d_uniform, V_write, E_fermi = 3.0, 0.40, 4.5, 4.5, 0.10
V_half = V_write / 2
mass = mass_ratio * sc.m_e
K = np.sqrt(2 * mass * sc.e) / sc.hbar * 1e-9      # 1/(nm sqrt(eV))
k0 = K * np.sqrt(U0)
N = 200000
s_grid = (np.arange(N) + 0.5) / N                  # position / thickness


def triangle(s, a, edge=0.0):
    up = s / max(a, 1e-300)
    down = (1 - s) / (1 - a)
    return edge + (U0 - edge) * np.where(s < a, up, down)


def flat(s):
    return U0 + 0 * s


def crest(s):
    return triangle(s, 0.5)


def pinned(s):
    return triangle(s, 0.0)


def mean_root(U):
    return np.mean(np.sqrt(np.clip(U, 0, None)))


def action(shape, V, d):
    """WKB exponent from its definition, by midpoint quadrature."""
    return 2 * K * d * mean_root(shape(s_grid) - V * s_grid)


def S_triangle(a, v, d):
    return 4 / 3 * k0 * d * np.sqrt(1 - a * v) / (1 + (1 - a) * v)


def S_uniform(v, d):
    return 4 / 3 * k0 * d * (1 - max(1 - v, 0) ** 1.5) / v


# Closed forms against quadrature
for a, v in [(0, 0.4), (0, 1.5), (0.3, 1.1), (0.5, 0.75), (0.5, 1.5), (0.7, 1.2)]:
    numeric = action(lambda s: triangle(s, a), v * U0, 5.0)
    assert abs(numeric / S_triangle(a, v, 5.0) - 1) < 1e-5
for v in (0.3, 0.75, 1.5, 2.5):
    assert abs(action(flat, v * U0, 5.0) / S_uniform(v, 5.0) - 1) < 1e-5

# Equal thickness: equal total fall of the exponent from V = 0 to 2 U0/e
fall_flat = action(flat, 0, 5.0) - action(flat, 2 * U0, 5.0)
fall_crest = action(crest, 0, 5.0) - action(crest, 2 * U0, 5.0)
assert abs(fall_flat / fall_crest - 1) < 1e-5


# Relative steepness -dlnS/dlnV and its height and width parts, measured
def steepness(shape, v, h=1e-3):
    lo, hi = action(shape, (v - h) * U0, 1.0), action(shape, (v + h) * U0, 1.0)
    return -v * np.log(hi / lo) / (2 * h)


def parts(shape, v, h=0.02):
    tops, widths = [], []
    for w in (v - h, v + h):
        U = shape(s_grid) - w * U0 * s_grid
        tops.append(U.max())
        widths.append(np.mean(U > 0))
    return (-v * np.log(tops[1] / tops[0]) / (4 * h),
            -v * np.log(widths[1] / widths[0]) / (2 * h))


v_write = V_write / U0
G = {f: steepness(f, v_write) for f in (flat, crest, pinned)}
P = {f: parts(f, v_write) for f in (flat, crest, pinned)}
crest_height = (v_write / 4) / (1 - v_write / 2)
crest_width = (v_write / 2) / (1 + v_write / 2)
assert abs(P[crest][0] - crest_height) < 5e-3
assert abs(P[crest][1] - crest_width) < 5e-3
assert abs(P[flat][0]) < 5e-3 and abs(P[flat][1] - 1) < 5e-3
assert abs(G[crest] - crest_height - crest_width) < 1e-3
assert abs(G[pinned] - v_write / (1 + v_write)) < 1e-3
assert G[pinned] < G[flat] < G[crest]


def slope_gap(v):
    return steepness(crest, v) - steepness(flat, v)


window_low = brentq(slope_gap, 0.90, 0.995, xtol=1e-6)
window_high = brentq(slope_gap, 1.02, 1.50, xtol=1e-6)
assert abs(window_high - (np.sqrt(17) - 3)) < 1e-3


def half_ratio(shape, V=V_write):
    return action(shape, V / 2, 1.0) / action(shape, V, 1.0)


for v in np.linspace(0.1, 1.95, 38):
    r_crest, r_flat = half_ratio(crest, v * U0), half_ratio(flat, v * U0)
    crest_formula = (np.sqrt((1 - v / 4) / (1 - v / 2)) * (1 + v / 2) / (1 + v / 4))
    # Below v = 1 the full-voltage exponent is still that of a trapezoid
    flat_formula = 2 * (1 - (1 - v / 2) ** 1.5) / (1 - max(1 - v, 0) ** 1.5)
    assert abs(r_crest / crest_formula - 1) < 1e-4
    assert abs(r_flat / flat_formula - 1) < 1e-4
    assert r_crest > r_flat
    inside_window = window_low < v < window_high
    assert (slope_gap(v) < 0) == inside_window

# Thicknesses that give all three barriers the same write exponent
S_write = action(flat, V_write, d_uniform)
thick = {f: S_write / action(f, V_write, 1.0) for f in (flat, crest, pinned)}
names = {flat: "uniform", crest: "crest", pinned: "pinned apex"}


# Transmission from the Schroedinger equation, marched from the collector
def transmission(shape, V, d, E, slices):
    h = d / slices
    s = (np.arange(slices) + 0.5) / slices
    U = shape(s) - V * s
    k_in = K * np.sqrt(E + E_fermi)
    k_out = K * np.sqrt(E + E_fermi + V)
    psi = np.ones_like(E, dtype=complex)
    dpsi = 1j * k_out
    for u in U[::-1]:
        q = K * np.sqrt(E - u + 1e-13 + 0j)
        c, sn = np.cos(q * h), np.sin(q * h)
        psi, dpsi = psi * c - dpsi * sn / q, psi * q * sn + dpsi * c
    incoming = (psi + dpsi / (1j * k_in)) / 2
    return k_out / (k_in * np.abs(incoming) ** 2)


E_test = np.array([0.0, 0.5, 1.5])
eps, top = E_test + E_fermi, U0 + E_fermi
sinh2 = np.sinh(K * np.sqrt(top - eps) * 2.0) ** 2
textbook = 1 / (1 + top ** 2 * sinh2 / (4 * eps * (top - eps)))
assert np.allclose(transmission(flat, 0.0, 2.0, E_test, 200), textbook,
                   rtol=1e-6, atol=0)

E_step = 0.0025
E = -E_fermi + E_step * np.arange(1, 1441)
i_fermi = int(np.argmin(np.abs(E)))


def current(T, energies, V, temperature):
    """Current density in A/cm2, parabolic band, spin degeneracy two."""
    if temperature == 0:
        supply = np.clip(-energies, 0, None) - np.clip(-energies - V, 0, None)
    else:
        kT = sc.k * temperature / sc.e
        supply = kT * (np.logaddexp(0, -energies / kT)
                       - np.logaddexp(0, -(energies + V) / kT))
    y = T * supply
    integral = np.sum((y[1:] + y[:-1]) / 2 * np.diff(energies))
    prefactor = sc.e * mass / (2 * np.pi ** 2 * sc.hbar ** 3)
    return prefactor * integral * sc.e ** 2 * 1e-4


J, worst_wkb, mesh_shift = {}, 0.0, 0.0
for f in thick:
    for V in (V_write, V_half):
        T = transmission(f, V, thick[f], E, 1400)
        T_coarse = transmission(f, V, thick[f], E[1::2], 700)
        error = abs(np.log(T[i_fermi]) + action(f, V, thick[f]))
        worst_wkb = max(worst_wkb, error)
        for temp in (0, 300, 358):
            J[f, V, temp] = current(T, E, V, temp)
            coarse = current(T_coarse, E[1::2], V, temp)
            shift = abs(np.log10(coarse / J[f, V, temp]))
            mesh_shift = max(mesh_shift, shift)
assert worst_wkb < 1.5         # order-one prefactors are outside the exponent
assert mesh_shift < 0.02


def decades(f, temp):
    return np.log10(J[f, V_write, temp] / J[f, V_half, temp])


wkb_decades = {f: (half_ratio(f) - 1) * S_write / np.log(10) for f in thick}
for f in thick:                # prefactors and energy spread: under 0.7 decade
    assert abs(decades(f, 0) - wkb_decades[f]) < 0.7
assert decades(pinned, 0) < decades(flat, 0) < decades(crest, 0) - 1.5
assert decades(crest, 300) > decades(flat, 300) + 1

# Image force: nearest image in each silicon electrode, optical oxide response
eps_oxide_optical, eps_silicon = 2.1, 11.7
image = (sc.e / (16 * np.pi * sc.epsilon_0 * eps_oxide_optical) * 1e9
         * (eps_silicon - eps_oxide_optical) / (eps_silicon + eps_oxide_optical))


def with_image(f, V):
    d = thick[f]
    U = f(s_grid) - V * s_grid - image / d * (1 / s_grid + 1 / (1 - s_grid))
    return 2 * K * d * mean_root(U), U.max()


image_result = {}
for f in (flat, crest):
    S_on, top_on = with_image(f, V_write)
    S_off, top_off = with_image(f, V_half)
    image_result[f] = ((S_off - S_on) / np.log(10), top_off, top_on)


# Nonzero edge offset, and a layered stack with unequal permittivities
def edge_ratio(edge):
    return half_ratio(lambda s: triangle(s, 0.5, edge))


edge_tie = brentq(lambda x: edge_ratio(x) - half_ratio(flat), 0, 1, xtol=1e-5)
layer_height, layer_eps = np.array([2.0, 3.0, 2.0]), np.array([7.5, 3.9, 7.5])
layer = np.minimum((3 * s_grid).astype(int), 2)
drop = np.cumsum(1 / layer_eps[layer])
drop /= drop[-1]
stack_ratio = (mean_root(layer_height[layer] - V_half * drop)
               / mean_root(layer_height[layer] - V_write * drop))

print(f"peak {U0:.2f} eV, mass {mass_ratio:.2f} m0, emitter Fermi energy {E_fermi:.2f} eV")
print(f"write voltage {V_write:.2f} V, half voltage {V_half:.2f} V, v = {v_write:.3f}")
print(f"k0 = {k0:.3f} 1/nm, common write exponent S = {S_write:.2f}")
print(f"fall of S, 0 to 2U0/e, both 5 nm: uniform {fall_flat:.2f}, crest {fall_crest:.2f}")
print(f"uniform locally steeper only for v from {window_low:.4f} to {window_high:.4f}")
for f in thick:
    d = thick[f]
    tops = [(f(s_grid) - V * s_grid).max() for V in (0, V_half, V_write)]
    print(f"[{names[f]}] thickness {d:.2f} nm, write field {10 * V_write / d:.2f} MV/cm")
    print("  top at 0, half, write voltage: " + ", ".join(f"{t:.3f}" for t in tops) + " eV")
    print(f"  S at 0 V {action(f, 0, d):.2f}, at half voltage {action(f, V_half, d):.2f}")
    print(f"  -dlnS/dlnV {G[f]:.3f} = height {abs(P[f][0]):.3f} + width {P[f][1]:.3f}")
    print(f"  local slope {G[f] * S_write / V_write / np.log(10):.2f} decades/V")
    print(f"  S(half)/S(write) {half_ratio(f):.3f}, WKB {wkb_decades[f]:.2f} decades")
    print(f"  0 K current: write {J[f, V_write, 0]:.2e}, half {J[f, V_half, 0]:.2e} A/cm2")
    print(f"  300 K current: write {J[f, V_write, 300]:.2e}, half {J[f, V_half, 300]:.2e} A/cm2")
    print(f"  decades, half to write: 0 K {decades(f, 0):.2f}, 300 K {decades(f, 300):.2f}, "
          f"358 K {decades(f, 358):.2f}")
print(f"largest |ln T + S| at the Fermi level: {worst_wkb:.2f}")
print(f"largest mesh shift of log10 current: {mesh_shift:.4f} decades")
for f in image_result:
    dec, top_off, top_on = image_result[f]
    print(f"image force, {names[f]}: {dec:.2f} decades, top {top_off:.3f} -> {top_on:.3f} eV")
gain = wkb_decades[crest] - wkb_decades[flat]
print(f"WKB gain of crest {gain:.2f} decades; with mass 0.50 m0 "
      f"{gain * np.sqrt(0.50 / mass_ratio):.2f} decades")
for edge in (0.25, 0.5, 1.0):
    print(f"crest with edge offset {edge:.2f} eV: S(half)/S(write) {edge_ratio(edge):.3f}")
print(f"lowest edge offset at which crest and uniform tie, this write voltage: {edge_tie:.3f} eV")
print("stack of equal layers, offsets 2.0/3.0/2.0 eV, permittivities 7.5/3.9/7.5:")
print(f"  S(half)/S(write) {stack_ratio:.3f}")
print("every check passed")
```

Running it gives:

```
peak 3.00 eV, mass 0.40 m0, emitter Fermi energy 0.10 eV
write voltage 4.50 V, half voltage 2.25 V, v = 1.500
k0 = 5.612 1/nm, common write exponent S = 22.45
fall of S, 0 to 2U0/e, both 5 nm: uniform 37.41, crest 37.41
uniform locally steeper only for v from 0.9842 to 1.1231
[uniform] thickness 4.50 nm, write field 10.00 MV/cm
  top at 0, half, write voltage: 3.000, 3.000, 3.000 eV
  S at 0 V 50.51, at half voltage 39.29
  -dlnS/dlnV 1.000 = height 0.000 + width 1.000
  local slope 2.17 decades/V
  S(half)/S(write) 1.750, WKB 7.31 decades
  0 K current: write 7.04e-04, half 1.04e-10 A/cm2
  300 K current: write 1.34e-03, half 1.94e-10 A/cm2
  decades, half to write: 0 K 6.83, 300 K 6.84, 358 K 6.85
[crest] thickness 10.50 nm, write field 4.29 MV/cm
  top at 0, half, write voltage: 3.000, 1.875, 0.750 eV
  S at 0 V 78.57, at half voltage 45.17
  -dlnS/dlnV 1.929 = height 1.501 + width 0.429
  local slope 4.18 decades/V
  S(half)/S(write) 2.012, WKB 9.87 decades
  0 K current: write 1.17e-03, half 1.80e-13 A/cm2
  300 K current: write 2.22e-02, half 1.31e-12 A/cm2
  decades, half to write: 0 K 9.81, 300 K 10.23, 358 K 10.35
[pinned apex] thickness 7.50 nm, write field 6.00 MV/cm
  top at 0, half, write voltage: 3.000, 3.000, 3.000 eV
  S at 0 V 56.12, at half voltage 32.07
  -dlnS/dlnV 0.600 = height 0.000 + width 0.600
  local slope 1.30 decades/V
  S(half)/S(write) 1.429, WKB 4.18 decades
  0 K current: write 1.19e-03, half 6.16e-08 A/cm2
  300 K current: write 2.26e-03, half 1.42e-07 A/cm2
  decades, half to write: 0 K 4.29, 300 K 4.20, 358 K 4.16
largest |ln T + S| at the Fermi level: 0.89
largest mesh shift of log10 current: 0.0058 decades
image force, uniform: 6.66 decades, top 2.482 -> 2.281 eV
image force, crest: 9.99 decades, top 1.830 -> 0.705 eV
WKB gain of crest 2.56 decades; with mass 0.50 m0 2.86 decades
crest with edge offset 0.25 eV: S(half)/S(write) 1.837
crest with edge offset 0.50 eV: S(half)/S(write) 1.756
crest with edge offset 1.00 eV: S(half)/S(write) 1.681
lowest edge offset at which crest and uniform tie, this write voltage: 0.523 eV
stack of equal layers, offsets 2.0/3.0/2.0 eV, permittivities 7.5/3.9/7.5:
  S(half)/S(write) 1.481
every check passed
```
